# Why a Cattaneo heat pulse can undershoot while a gray Boltzmann pulse with isotropic scattering cannot: verification in Python

```python
"""
Result under test: a positive Gaussian temperature pulse that starts with zero
heat flux can become negative behind the front of the 3D Cattaneo equation
    tau T_tt + T_t = alpha Laplacian(T),  alpha = v^2 tau / 3,
but stays positive in the gray Boltzmann equation with isotropic scattering
and isotropic initial data.
Symbols: T deviation from ambient (K), v phonon speed, tau relaxation time,
c = v/sqrt(3) Cattaneo front speed, s Gaussian width, A initial peak.
Lengths are in nm and times in ps. Fluxes are divided by the heat capacity.
The angular moment hierarchy cut at order 1 is the Cattaneo model; at high
order it converges to the Boltzmann equation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import i0, i1, spherical_jn

v, tau, s, A = 5.0, 12.0, 10.0, 10.0
ambient, heat_capacity = 300.0, 1.6e6          # K, J/(m^3 K)
c = v / np.sqrt(3)
alpha = v**2 * tau / 3
mfp = v * tau

# Fourier quadrature for the Gaussian pulse
nodes, weights = np.polynomial.legendre.leggauss(200)
ks = 4 * (nodes + 1)                            # wavenumber times s
wks = 4 * weights
k = ks / s
spectrum = wks * ks**2 / (2*np.pi**2) * (2*np.pi)**1.5 * np.exp(-ks**2/2)
r_over_s = np.arange(0, 20.05, 0.1)
r = s * r_over_s
to_T = A * spectrum[:, None] * np.sinc(np.outer(ks, r_over_s) / np.pi)
to_flux = (A * v / np.sqrt(3) * spectrum[:, None]
           * spherical_jn(1, np.outer(ks, r_over_s)))


def moments(order, dt, steps):
    """Density and current moments of each Fourier mode, isotropic start."""
    l = np.arange(1, order + 1)
    b = l / np.sqrt(4.0*l**2 - 1)
    gen = np.zeros((k.size, order + 1, order + 1))
    gen[:, l, l-1] = v * k[:, None] * b
    gen[:, l-1, l] = -v * k[:, None] * b
    gen[:, l, l] = -1 / tau
    step = np.array([expm(m * dt) for m in gen])
    state = np.zeros((k.size, order + 1, 1))
    state[:, 0, 0] = 1
    density, current = [state[:, 0, 0].copy()], [state[:, 1, 0].copy()]
    for _ in range(steps):
        state = np.matmul(step, state)
        density.append(state[:, 0, 0].copy())
        current.append(state[:, 1, 0].copy())
    return np.array(density), np.array(current)


# Real-space Cattaneo solution with Bessel kernels
gx, gw = np.polynomial.legendre.leggauss(160)
x01, w01 = (gx + 1) / 2, gw / 2


def cattaneo_centre(t, width=s, relax=tau):
    """T(0,t)/A for the Cattaneo equation with front speed c."""
    t = np.atleast_1d(np.asarray(t, float))
    kap = 1 / (2*relax)

    def g(y):
        return (1 - (y/width)**2) * np.exp(-(y/width)**2 / 2)
    top = np.minimum(c*t, 9*width)[:, None]
    y = top * x01
    eta = np.sqrt(t[:, None]**2 - (y/c)**2)
    kernel = i0(kap*eta) + t[:, None] * i1(kap*eta) / eta
    wake = kap / c * np.sum(top * w01 * g(y) * kernel, axis=1)
    return np.exp(-kap*t) * (g(c*t) + wake)


def cattaneo_u(rad, t):
    """r T(r,t) for the Cattaneo equation."""
    kap = 1 / (2*tau)

    def u0(y):
        return A * y * np.exp(-(y/s)**2 / 2)
    low, high = max(-c*t, -rad - 9*s), min(c*t, -rad + 9*s)
    y = low + (high - low) * x01
    eta = np.sqrt(t**2 - (y/c)**2)
    kernel = i0(kap*eta) + t * i1(kap*eta) / eta
    wake = kap/(2*c) * (high - low) * np.sum(w01 * u0(rad + y) * kernel)
    return np.exp(-kap*t) * ((u0(rad - c*t) + u0(rad + c*t))/2 + wake)


def central_dip(width=s, relax=tau):
    """Time and value (in units of A) of the lowest central temperature."""
    grid = np.linspace(0.2, 8, 600) * width / c
    best = grid[np.argmin(cattaneo_centre(grid, width, relax))]
    gap = grid[1] - grid[0]
    fit = minimize_scalar(lambda t: cattaneo_centre(t, width, relax)[0],
                          bounds=(best - gap, best + gap), method="bounded",
                          options={"xatol": 1e-9})
    return fit.x, fit.fun


# The closed solution satisfies the differential equation (finite differences)
rad, t, hr, ht = 12.0, 5.0, 0.05, 0.02
u_mid = cattaneo_u(rad, t)
u_late, u_early = cattaneo_u(rad, t + ht), cattaneo_u(rad, t - ht)
inertia = tau * (u_late - 2*u_mid + u_early) / ht**2
rate = (u_late - u_early) / (2*ht)
spread = alpha * (cattaneo_u(rad+hr, t) - 2*u_mid + cattaneo_u(rad-hr, t))/hr**2
scale = abs(inertia) + abs(rate) + abs(spread)
assert abs(inertia + rate - spread) < 1e-3 * scale

# Histories: Cattaneo (order 1) and Boltzmann (order 99)
dt, steps = 0.1, 300
times = dt * np.arange(steps + 1)
den1, cur1 = moments(1, dt, steps)
denB, curB = moments(99, dt, steps)
T_cat, T_bte = den1 @ to_T, denB @ to_T
flux_bte = curB @ to_flux

# Two-moment Boltzmann closure equals the closed Cattaneo solution
for it in (20, 60, 150):
    assert abs(T_cat[it, 0] - A*cattaneo_centre(times[it])[0]) < 1e-7
    for ir in (5, 12, 30, 50):
        assert abs(T_cat[it, ir] - cattaneo_u(r[ir], times[it])/r[ir]) < 1e-7

# Cattaneo: no negative value ahead of the front, none anywhere in 1D
ahead = r[None, :] >= c * times[:, None]
assert T_cat[ahead].min() > -1e-9
to_1d = (A * (wks * np.sqrt(2*np.pi) / np.pi * np.exp(-ks**2/2))[:, None]
         * np.cos(np.outer(ks, r_over_s)))
lowest_1d = (den1 @ to_1d).min()
assert lowest_1d > -1e-9
assert T_cat.min() < -0.1 * A

# Boltzmann: positivity, upper bound, free-flight lower bound, flux bound
assert T_bte.min() > -1e-9 and T_bte.max() < A + 1e-9
tg, rg = times[1:, None], r[None, 1:]
z = rg * v * tg / s**2
unscattered = A * np.exp(-tg/tau) * (np.exp(-((rg - v*tg)/s)**2 / 2)
                                     - np.exp(-((rg + v*tg)/s)**2 / 2)) / (2*z)
assert np.all(T_bte[1:, 1:] >= unscattered - 1e-9)
assert np.all(np.abs(flux_bte) <= v*T_bte + 1e-8)

# Cattaneo breaks the flux bound while its temperature is still positive
t_dip, dip = central_dip()
t_zero = brentq(lambda q: cattaneo_centre(q)[0], 0.5*s/c, t_dip)
d_pre, c_pre = moments(1, 0.99*t_zero, 1)
inside = r < c * t_zero
T_pre, F_pre = (d_pre[1] @ to_T)[inside], (c_pre[1] @ to_flux)[inside]
assert T_pre.min() > 0
flux_ratio = np.max(F_pre / (v * T_pre))
assert flux_ratio > 1

# Collisionless limit of the central dip
t_free, dip_free = central_dip(relax=3000*s/c)
assert abs(dip_free + 2*np.exp(-1.5)) < 3e-3
assert abs(c*t_free/s - np.sqrt(3)) < 1e-2

# First difference between the two equations, from the angular operator itself
mu, x, ts = sp.symbols("mu x tau", positive=True)   # x = k v


def angular_mean(f):
    return sp.integrate(sp.expand(f), (mu, -1, 1)) / 2


intensity, boltz = sp.Integer(1), [sp.Integer(1)]
for _ in range(4):
    intensity = sp.expand(-sp.I*x*mu*intensity
                          + (angular_mean(intensity) - intensity)/ts)
    boltz.append(angular_mean(intensity))
catt = [sp.Integer(1), sp.Integer(0)]
for n in range(3):
    catt.append(-catt[n+1]/ts - x**2/3*catt[n])
for n in range(4):
    assert sp.simplify(boltz[n] - catt[n]) == 0
extra = sp.simplify((boltz[4] - catt[4]) / 24)
assert sp.simplify(extra - x**4/270) == 0
bilaplacian = np.sum(spectrum * ks**4)              # at centre, units A/s^4
extra_centre = float(extra / x**4) * bilaplacian
assert abs(extra_centre - 1/18) < 1e-8

# Energy inside r < s at the dip: moments against direct phonon flights
d1, _ = moments(1, t_dip, 1)
dB, _ = moments(99, t_dip, 1)
ball = 4*np.pi * (np.sin(ks) - ks*np.cos(ks)) / ks**3
to_fraction = spectrum * ball / (2*np.pi)**1.5
frac_cat, frac_bte = d1[1] @ to_fraction, dB[1] @ to_fraction
rng = np.random.default_rng(7)
n_ph = 300000
pos = rng.normal(0, s, (n_ph, 3))
left = np.full(n_ph, t_dip)
active = np.arange(n_ph)
while active.size:
    flight = np.minimum(rng.exponential(tau, active.size), left[active])
    way = rng.normal(size=(active.size, 3))
    way /= np.linalg.norm(way, axis=1)[:, None]
    pos[active] += v * flight[:, None] * way
    left[active] -= flight
    active = active[left[active] > 0]
frac_mc = np.mean(np.sum(pos**2, axis=1) < s**2)
err_mc = np.sqrt(frac_mc * (1 - frac_mc) / n_ph)
assert abs(frac_mc - frac_bte) < 5 * err_mc
assert frac_cat < 0 < frac_bte

# Zero flux and positive T alone do not protect the Boltzmann solution:
# initial intensity f(r)(1 - 3 P2(cos theta)), free flight, point z = v t = 4 s
p2 = (3*gx**2 - 1) / 2
start_ratio = np.sum(gw * (1 - 3*p2)) / 2
start_flux = np.sum(gw * gx * (1 - 3*p2)) / 2
counter = A * np.sum(gw * (1 - 3*p2) * np.exp(-16*(1 - gx))) / 2
assert abs(start_ratio - 1) < 1e-12 and abs(start_flux) < 1e-12
assert counter < 0


# Width limits for a dip, at the centre and at any radius
def centre_margin(ratio):
    width = ratio * c * tau
    tt = np.linspace(0.05, 12, 800) * width / c
    diffusive = (1 + 2*alpha*tt/width**2)**(-1.5)
    return np.min(cattaneo_centre(tt, width) / diffusive)


scaled = np.arange(0.1, 12.05, 0.1)                 # c t/s and r/s
scan = spectrum[:, None] * np.sinc(np.outer(ks, np.r_[0, scaled]) / np.pi)
behind = np.r_[0, scaled][None, :] < scaled[:, None] - 1e-9


def lowest_anywhere(ratio):
    tt = (scaled * ratio)[:, None]                  # t/tau
    lam = np.sqrt(0.25 - (ks/ratio)**2 + 0j)[None, :]
    mode = np.exp(-tt/2) * (np.cosh(lam*tt) + np.sinh(lam*tt)/(2*lam))
    return (mode.real @ scan)[behind].min()


limit_centre = brentq(centre_margin, 0.5, 4, xtol=1e-6)
limit_any = brentq(lambda q: lowest_anywhere(q) + 1e-6, 0.5, 5, xtol=1e-6)

# Size of neglected effects
_, dip_half = central_dip(relax=tau/2)
_, dip_double = central_dip(relax=2*tau)
fine = np.linspace(1e-6, 15, 3001)
heating = 200 * (fine[1] - fine[0])
total = cumulative_trapezoid(cattaneo_centre(fine), fine, initial=0)
dip_heated = np.min((total[200:] - total[:-200]) / heating)
volume = (2*np.pi)**1.5 * (s*1e-9)**3
pulse_energy = heat_capacity * A * volume / const.e
fluctuation = np.sqrt(const.k * ambient**2 / (heat_capacity * volume))
wavelength = const.h * v*1e3 / (const.k * ambient) * 1e9

print(f"phonon speed v = {v:.1f} nm/ps; relaxation time tau = {tau:.1f} ps")
print(f"pulse width s = {s:.1f} nm; peak A = {A:.1f} K")
print(f"ambient = {ambient:.0f} K; C = {heat_capacity/1e6:.1f} MJ/(m^3 K)")
print(f"mean free path v tau = {mfp:.1f} nm")
print(f"Cattaneo front speed c = {c:.4f} nm/ps")
print(f"diffusivity alpha = {alpha:.1f} nm^2/ps")
print(f"conductivity = {heat_capacity*alpha*1e-6:.1f} W/(m K)")
print(f"s/(c tau) = {s/(c*tau):.4f}; s/(v tau) = {s/mfp:.4f}")
print(f"Cattaneo centre crosses zero at t = {t_zero:.3f} ps")
print(f"Cattaneo deepest central dip = {A*dip:.3f} K at t = {t_dip:.3f} ps")
print(f"Boltzmann centre at that time = {(dB[1] @ to_T)[0]:.4f} K")
print("centre history: t (ps), Cattaneo (K), Boltzmann (K)")
for it in (10, 20, 40, 60, 80, 100, 200, 300):
    print(f"  {times[it]:5.1f}  {T_cat[it, 0]:9.4f}  {T_bte[it, 0]:9.4f}")
print("profile at dip time: r (nm), Cattaneo (K), Boltzmann (K)")
for ir in (0, 10, 20, 30, 40):
    print(f"  {r[ir]:5.1f}  {(d1[1]@to_T)[ir]:9.4f}  {(dB[1]@to_T)[ir]:9.4f}")
print(f"front radius c t at dip time = {c*t_dip:.2f} nm")
print(f"energy fraction in r<s at dip, Cattaneo = {frac_cat:.4f}")
print(f"energy fraction in r<s at dip, Boltzmann = {frac_bte:.4f}")
print(f"same from phonon flights = {frac_mc:.4f} +- {err_mc:.4f}")
print(f"max F/(vT), Cattaneo, at 0.99 of zero time = {flux_ratio:.3f}")
print(f"lowest Cattaneo T behind front at that moment = {T_pre.min():.4f} K")
print(f"collisionless dip / A = {dip_free:.4f} at c t/s = {c*t_free/s:.4f}")
print(f"extra Boltzmann term in one mode = {extra/x**4} (k v t)^4")
print(f"extra term at centre / A = {extra_centre:.5f} (v t/s)^4")
for order in (1, 3, 7):
    low = (moments(order, dt, steps)[0] @ to_T).min()
    print(f"lowest T up to 30 ps, moment order {order} = {low:.4f} K")
print(f"lowest Boltzmann T at centre up to 30 ps = {T_bte[:, 0].min():.4f} K")
print(f"anisotropic-start counterexample T = {counter:.4f} K")
print(f"central dip needs s/(c tau) < {limit_centre:.4f}, "
      f"s < {limit_centre*c*tau:.2f} nm")
print(f"dip of 1e-6 A at any radius: s/(c tau) = {limit_any:.3f}, "
      f"s = {limit_any*c*tau:.1f} nm")
print(f"central dip for tau/2 = {A*dip_half:.3f} K; "
      f"for 2 tau = {A*dip_double:.3f} K")
print(f"central dip for {heating:.2f} ps heating = {A*dip_heated:.3f} K")
print(f"nonlinearity scale A/ambient = {A/ambient:.4f}")
print(f"thermal phonon wavelength h v/(kB T) = {wavelength:.3f} nm")
print(f"pulse energy = {pulse_energy:.0f} eV; "
      f"rms thermal fluctuation = {fluctuation:.3f} K")
print(f"phonon flight distance by dip time = {v*t_dip:.1f} nm")
print("every check passed")
```

Printed output:

```
phonon speed v = 5.0 nm/ps; relaxation time tau = 12.0 ps
pulse width s = 10.0 nm; peak A = 10.0 K
ambient = 300 K; C = 1.6 MJ/(m^3 K)
mean free path v tau = 60.0 nm
Cattaneo front speed c = 2.8868 nm/ps
diffusivity alpha = 100.0 nm^2/ps
conductivity = 160.0 W/(m K)
s/(c tau) = 0.2887; s/(v tau) = 0.1667
Cattaneo centre crosses zero at t = 3.746 ps
Cattaneo deepest central dip = -2.978 K at t = 6.032 ps
Boltzmann centre at that time = 0.5569 K
centre history: t (ps), Cattaneo (K), Boltzmann (K)
    1.0     8.8252     8.8560
    2.0     5.8689     6.2516
    4.0    -0.6593     1.8864
    6.0    -2.9772     0.5650
    8.0    -1.9513     0.2892
   10.0    -0.6847     0.1890
   20.0     0.0106     0.0545
   30.0     0.0084     0.0272
profile at dip time: r (nm), Cattaneo (K), Boltzmann (K)
    0.0    -2.9776     0.5569
   10.0    -1.4684     0.6043
   20.0     0.8017     0.6802
   30.0     0.8350     0.5381
   40.0     0.1837     0.2121
front radius c t at dip time = 17.41 nm
energy fraction in r<s at dip, Cattaneo = -0.0542
energy fraction in r<s at dip, Boltzmann = 0.0156
same from phonon flights = 0.0155 +- 0.0002
max F/(vT), Cattaneo, at 0.99 of zero time = 2.101
lowest Cattaneo T behind front at that moment = 0.1036 K
collisionless dip / A = -0.4461 at c t/s = 1.7321
extra Boltzmann term in one mode = 1/270 (k v t)^4
extra term at centre / A = 0.05556 (v t/s)^4
lowest T up to 30 ps, moment order 1 = -2.9772 K
lowest T up to 30 ps, moment order 3 = -1.4448 K
lowest T up to 30 ps, moment order 7 = -0.4056 K
lowest Boltzmann T at centre up to 30 ps = 0.0272 K
anisotropic-start counterexample T = -0.4602 K
central dip needs s/(c tau) < 1.2075, s < 41.83 nm
dip of 1e-6 A at any radius: s/(c tau) = 1.206, s = 41.8 nm
central dip for tau/2 = -1.803 K; for 2 tau = -3.675 K
central dip for 1.00 ps heating = -2.942 K
nonlinearity scale A/ambient = 0.0333
thermal phonon wavelength h v/(kB T) = 0.800 nm
pulse energy = 1573 eV; rms thermal fluctuation = 0.222 K
phonon flight distance by dip time = 30.2 nm
every check passed
```
